# Yau's charge-sharing model of threshold reduction in short MOSFETs: verification in Python

```python
"""Yau charge sharing in a short n-channel MOSFET at low drain bias.
Result under test:
  VT(long) - VT(L) = (q Na Wd/Cox) (rj/L) (sqrt(1 + 2 Wd/rj) - 1)
Na: acceptor density, Wd: depletion depth at surface potential 2 phiF,
Cox: oxide capacitance per area, rj: junction depth and corner radius,
L: metallurgical channel length. Valid for L >= 2 Delta, where
Delta = rj (sqrt(1 + 2 Wd/rj) - 1) is the inset of the trapezoid's base.
Lengths are in nm and potentials in V unless a name says otherwise.
The two-dimensional solver treats holes by Boltzmann statistics, omits
electrons, and uses mirror symmetry about mid-channel.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron, csr_matrix
from scipy.sparse.linalg import splu

# Rough values typical of a one-micrometre silicon CMOS generation
Na_cm3, tox, rj, L = 5e16, 20.0, 250.0, 1000.0
T, ni_cm3, gap = 300.0, 1e10, 1.12
eps_si_rel, eps_ox_rel = 11.7, 3.9
q = const.e
eps_si = eps_si_rel * const.epsilon_0
vt = const.k * T / q
phiF = vt * np.log(Na_cm3 / ni_cm3)
psi_th = 2 * phiF
curv = q * Na_cm3 * 1e6 / eps_si * 1e-18          # q Na/eps, V/nm^2
cox_over_eps = eps_ox_rel / (eps_si_rel * tox)    # Cox/eps_si, 1/nm


def planar_width(v):
    return np.sqrt(2 * v / curv)


def inset(radius, w_junction, w_channel):
    return np.sqrt((radius + w_junction)**2 - w_channel**2) - radius


def yau(radius, length, w):
    return (curv * w / cox_over_eps * radius / length
            * (np.sqrt(1 + 2 * w / radius) - 1))


Wd = planar_width(psi_th)
Delta = rj * (np.sqrt(1 + 2 * Wd / rj) - 1)
V_dep = curv * Wd / cox_over_eps
shift = yau(rj, L, Wd)


# ---- Geometry from its definition: distances and strip sums ----
def searched_inset(radius, w_junction, w_channel):
    """x at depth w_channel whose distance to the junction is w_junction."""
    def distance(x):
        def to_arc(angle):
            return np.hypot(x + radius - radius * np.cos(angle),
                            w_channel - radius * np.sin(angle))
        return minimize_scalar(to_arc, bounds=(0, np.pi / 2),
                               method="bounded",
                               options={"xatol": 1e-10}).fun
    return brentq(lambda x: distance(x) - w_junction, 0, 3 * w_channel)


def strip_fraction(length, base_inset, depth):
    """Fraction of the rectangle lying between the two dividing lines."""
    n = 20000
    y = (np.arange(n) + 0.5) * depth / n
    width = np.maximum(0, length - 2 * base_inset * y / depth)
    return width.mean() / length


for radius in (30.0, 100.0, 250.0, 800.0):
    x_corner = searched_inset(radius, Wd, Wd)
    for length in (400.0, 1000.0, 3000.0):
        lost = 1 - strip_fraction(length, x_corner, Wd)
        assert abs(V_dep * lost / yau(radius, length, Wd) - 1) < 1e-4
assert abs(searched_inset(rj, 1.1 * Wd, Wd) - inset(rj, 1.1 * Wd, Wd)) < 1e-3
deep = searched_inset(300 * Wd, Wd, Wd) / Wd
shallow = searched_inset(Wd / 2000, Wd, Wd) / np.sqrt(2 * Wd**2 / 2000)
assert abs(deep - 1) < 0.01 and abs(shallow - 1) < 0.03
# Below L = 2 Delta the region is a triangle and the trapezoid law fails
short_fraction = strip_fraction(1.2 * Delta, Delta, Wd)
assert abs(short_fraction - 1.2 / 4) < 1e-4
assert abs(short_fraction - (1 - 1 / 1.2)) > 0.1


# ---- Two-dimensional Poisson equation by finite volumes ----
def line(n):
    if n == 1:
        return np.ones(1), csr_matrix((1, 1))
    weight = np.ones(n)
    weight[[0, -1]] = 0.5
    side = -np.ones(n - 1)
    return weight, diags([side, 2 * weight, side], [-1, 0, 1])


class Device:
    """Half a transistor, or one long-channel column if length is None."""

    def __init__(self, length, radius, h):
        y = h * np.arange(round(600 / h) + 1)
        if length is None:
            x = np.array([h])
        else:
            x = h * np.arange(-round((radius + 200) / h),
                              round(length / 2 / h) + 1)
        X, Y = [a.ravel() for a in np.meshgrid(x, y, indexing="ij")]
        wx, kx = line(len(x))
        wy, ky = line(len(y))
        self.A = (kron(kx, diags(wy)) + kron(diags(wx), ky)).tocsr()
        self.charge = np.outer(wx, wy).ravel() * h**2 * curv
        self.source = (((X <= -radius) & (Y <= radius + 1e-9))
                       | ((X + radius)**2 + Y**2 <= radius**2 + 1e-6))
        self.top, self.bottom = Y == 0, Y == y[-1]
        self.gated = self.top & (X > 0)
        self.robin = np.where(self.gated,
                              np.repeat(wx, len(y)) * h * cox_over_eps, 0.0)
        self.mid = (len(x) - 1) * len(y)
        self.width = h if length is None else length / 2

    def relax(self, psi, free, robin, gate):
        """Newton iteration; the true potential is never negative."""
        for _ in range(200):
            holes = np.exp(-psi / vt)
            residual = (self.A @ psi + self.charge * (1 - holes)
                        + robin * (psi - gate))
            jac = self.A + diags(self.charge * holes / vt + robin)
            lu = splu(jac.tocsr()[free][:, free].tocsc())
            new = np.maximum(psi[free] - lu.solve(residual[free]), 0)
            change = np.max(np.abs(new - psi[free]))
            psi[free] = new
            if change < 1e-9:
                return psi, lu
        raise RuntimeError("Poisson iteration did not converge")

    def mean_gate_field(self):
        """Mean surface field with surface and source both at 2 phiF."""
        fixed = self.source | self.top
        psi = np.where(fixed, psi_th, 0.0)
        free = np.flatnonzero(~(fixed | self.bottom))
        psi, _ = self.relax(psi, free, np.zeros_like(psi), 0.0)
        flux = self.A @ psi + self.charge * (1 - np.exp(-psi / vt))
        return flux[self.gated].sum() / self.width

    def barrier_threshold(self, v_source):
        """VG - VFB that puts the mid-channel surface at 2 phiF."""
        psi = np.where(self.source, v_source, 0.0)
        free = np.flatnonzero(~(self.source | self.bottom))
        where_mid = np.searchsorted(free, self.mid)
        gate = psi_th + V_dep
        for _ in range(30):
            psi, lu = self.relax(psi, free, self.robin, gate)
            gain = lu.solve(self.robin[free])[where_mid]
            step = (psi_th - psi[self.mid]) / gain
            gate += step
            if abs(step) < 1e-8:
                return gate
        raise RuntimeError("threshold search did not converge")


def shared_shift(length, radius, h):
    long_field = Device(None, radius, h).mean_gate_field()
    short_field = Device(length, radius, h).mean_gate_field()
    return (long_field - short_field) / cox_over_eps


V_bi = phiF + gap / 2
column_vt = Device(None, rj, 10.0).barrier_threshold(V_bi)
assert abs(column_vt / (psi_th + V_dep) - 1) < 0.02   # hole tail, grid
share_1000 = shared_shift(1000.0, rj, 10.0)
share_500 = shared_shift(500.0, rj, 10.0)
share_fine = shared_shift(1000.0, rj, 5.0)
share_shallow = shared_shift(1000.0, 100.0, 10.0)
assert abs(share_1000 / share_fine - 1) < 0.10        # stepped arc on grid
assert abs(share_500 / (2 * share_1000) - 1) < 0.03   # inverse-length law
assert 0 < share_shallow < share_1000                # deeper takes more
assert 0.4 < share_fine / shift < 1.3                # approximate division
barrier_1000 = column_vt - Device(1000.0, rj, 10.0).barrier_threshold(V_bi)
barrier_500 = column_vt - Device(500.0, rj, 10.0).barrier_threshold(V_bi)
assert barrier_1000 > 0 and barrier_500 > 4 * barrier_1000


# ---- Sizes of neglected effects ----
def cylinder_width(v):
    """Depletion width outside a cylinder, from the integrated field."""
    def excess(w):
        outer = rj + w
        return quad(lambda r: curv * (outer**2 - r**2) / (2 * r),
                    rj, outer)[0] - v
    return brentq(excess, 1.0, 1000.0)


def shift_with(ws, wdrain, w=Wd):
    mean = (inset(rj, ws, w) + inset(rj, wdrain, w)) / 2
    return curv * w / cox_over_eps * mean / L


W_flat, W_cyl = planar_width(V_bi), cylinder_width(V_bi)
assert W_cyl < W_flat and W_flat > Wd
W_drain = cylinder_width(V_bi + 0.05)
T_hot = 358.0
ni_hot = ni_cm3 * (T_hot / T)**1.5 * np.exp(
    -gap * q / (2 * const.k) * (1 / T_hot - 1 / T))
psi_hot = 2 * const.k * T_hot / q * np.log(Na_cm3 / ni_hot)
shift_hot = yau(rj, L, planar_width(psi_hot))
field_si = curv * Wd * 1e9                          # V/m
mass = 0.916 * const.m_e
level = ((const.hbar**2 / (2 * mass))**(1 / 3)
         * (9 * np.pi / 8 * q * field_si)**(2 / 3) / q)
shift_quantum = yau(rj, L, planar_width(psi_th + level))
field_ox = V_dep / tox * 10                         # MV/cm
barrier_ev, mass_ox = 3.1, 0.4
kappa = np.sqrt(2 * mass_ox * const.m_e * (barrier_ev - V_dep) * q) / const.hbar
log_tunnel = -2 * kappa * tox * 1e-9 / np.log(10)
field_junction = curv * ((rj + W_cyl)**2 - rj**2) / (2 * rj) * 10


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Acceptor density Na: {Na_cm3:.1e} cm^-3")
print(f"Intrinsic density at 300 K (rough): {ni_cm3:.1e} cm^-3")
show("Temperature", T, "K", 0)
show("Silicon gap (rough)", gap, "eV", 2)
show("Relative permittivity, silicon", eps_si_rel, "")
show("Relative permittivity, oxide", eps_ox_rel, "")
show("Oxide thickness", tox, "nm")
show("Junction depth rj", rj, "nm")
show("Channel length L", L, "nm")
show("Surface potential 2phiF", psi_th, "V", 4)
show("Depletion depth Wd", Wd, "nm", 2)
cox_si = eps_ox_rel * const.epsilon_0 / (tox * 1e-9)
show("Cox", cox_si * 100, "uF/cm2", 4)
show("Depletion charge q Na Wd", q * Na_cm3 * Wd * 1e-7 * 1e6, "uC/cm2", 4)
show("q Na Wd/Cox", V_dep, "V", 4)
show("sqrt(1+2Wd/rj)", np.sqrt(1 + 2 * Wd / rj), "", 4)
show("Inset Delta", Delta, "nm", 2)
show("Base of trapezoid L-2Delta", L - 2 * Delta, "nm", 2)
show("Shortest valid length 2Delta", 2 * Delta, "nm", 2)
show("Gate-controlled charge fraction", 1 - Delta / L, "", 4)
show("Yau reduction, L=1000 nm", shift * 1e3, "mV", 2)
show("Yau reduction, L=500 nm", yau(rj, 500.0, Wd) * 1e3, "mV", 2)
show("Yau reduction, rj=100 nm, L=1000 nm", yau(100.0, L, Wd) * 1e3, "mV", 2)
show("Strip-sum charge fraction at L=1.2 Delta", short_fraction, "", 4)
show("Long-channel VT-VFB, formula", psi_th + V_dep, "V", 4)
show("Long-channel VT-VFB, Poisson", column_vt, "V", 4)
show("2D shared charge, L=1000 nm, 10 nm grid", share_1000 * 1e3, "mV", 2)
show("2D shared charge, L=1000 nm, 5 nm grid", share_fine * 1e3, "mV", 2)
show("2D shared charge, L=500 nm, 10 nm grid", share_500 * 1e3, "mV", 2)
show("2D shared charge, rj=100 nm, 10 nm grid", share_shallow * 1e3, "mV", 2)
show("2D shared charge (5 nm grid)/Yau", share_fine / shift, "", 3)
show("2D barrier reduction, L=1000 nm", barrier_1000 * 1e3, "mV", 4)
show("2D barrier reduction, L=500 nm", barrier_500 * 1e3, "mV", 3)
show("Built-in potential", V_bi, "V", 4)
show("Junction width, planar", W_flat, "nm", 2)
show("Junction width, cylindrical", W_cyl, "nm", 2)
show("Reduction, planar built-in width", shift_with(W_flat, W_flat) * 1e3,
     "mV", 2)
show("Reduction, cylindrical width", shift_with(W_cyl, W_cyl) * 1e3, "mV", 2)
show("Same with 50 mV on drain", shift_with(W_cyl, W_drain) * 1e3, "mV", 2)
show("Same with both junctions 50 mV higher",
     shift_with(W_drain, W_drain) * 1e3, "mV", 2)
show("Yau reduction at 358 K, fixed gap", shift_hot * 1e3, "mV", 2)
show("Surface field in silicon", field_si * 1e-8, "MV/cm", 4)
show("Lowest level, triangular well", level * 1e3, "meV", 1)
show("Yau reduction with 2phiF raised by level", shift_quantum * 1e3, "mV", 2)
show("Oxide field at threshold", field_ox, "MV/cm", 3)
show("Oxide barrier (rough)", barrier_ev, "eV", 1)
show("Oxide tunnelling mass (rough)", mass_ox, "electron masses", 1)
show("log10 of oxide tunnelling factor", log_tunnel, "", 0)
show("Peak junction field, cylindrical, depletion approximation",field_junction, "MV/cm", 3)
print("no test failed")
```

It prints:

```
Acceptor density Na: 5.0e+16 cm^-3
Intrinsic density at 300 K (rough): 1.0e+10 cm^-3
Temperature: 300 K
Silicon gap (rough): 1.12 eV
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Oxide thickness: 20.0 nm
Junction depth rj: 250.0 nm
Channel length L: 1000.0 nm
Surface potential 2phiF: 0.7975 V
Depletion depth Wd: 143.62 nm
Cox: 0.1727 uF/cm2
Depletion charge q Na Wd: 0.1151 uC/cm2
q Na Wd/Cox: 0.6664 V
sqrt(1+2Wd/rj): 1.4659
Inset Delta: 116.48 nm
Base of trapezoid L-2Delta: 767.03 nm
Shortest valid length 2Delta: 232.97 nm
Gate-controlled charge fraction: 0.8835
Yau reduction, L=1000 nm: 77.62 mV
Yau reduction, L=500 nm: 155.24 mV
Yau reduction, rj=100 nm, L=1000 nm: 64.49 mV
Strip-sum charge fraction at L=1.2 Delta: 0.3000
Long-channel VT-VFB, formula: 1.4639 V
Long-channel VT-VFB, Poisson: 1.4531 V
2D shared charge, L=1000 nm, 10 nm grid: 59.29 mV
2D shared charge, L=1000 nm, 5 nm grid: 61.75 mV
2D shared charge, L=500 nm, 10 nm grid: 118.61 mV
2D shared charge, rj=100 nm, 10 nm grid: 46.51 mV
2D shared charge (5 nm grid)/Yau: 0.796
2D barrier reduction, L=1000 nm: 0.4707 mV
2D barrier reduction, L=500 nm: 28.008 mV
Built-in potential: 0.9588 V
Junction width, planar: 157.47 nm
Junction width, cylindrical: 145.52 nm
Reduction, planar built-in width: 87.51 mV
Reduction, cylindrical width: 78.98 mV
Same with 50 mV on drain: 80.24 mV
Same with both junctions 50 mV higher: 81.49 mV
Yau reduction at 358 K, fixed gap: 70.53 mV
Surface field in silicon: 0.1111 MV/cm
Lowest level, triangular well: 40.0 meV
Yau reduction with 2phiF raised by level: 81.20 mV
Oxide field at threshold: 0.333 MV/cm
Oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.4 electron masses
log10 of oxide tunnelling factor: -88
Peak junction field, cylindrical, depletion approximation: 0.145 MV/cm
no test failed
```
